**Spin splitting and net moment of a two-sublattice altermagnet model**

The program tests the bands E = ε0 ± √[tx² + (tz − sΔ)²] for spin s = ±1, where ε0 is the sublattice-even energy, tx the hopping between sublattices, tz = 4δ sin kx sin ky the sublattice-odd hopping and Δ the staggered exchange. It builds a periodic lattice of 12 × 12 cells from the hopping list and asserts that its Bloch projections and spectrum agree with the derived expressions. It also asserts that a glide mirror exchanges the two spin Hamiltonians, whereas a half-cell translation does so for δ = 0 but not for the chosen δ. Numerical diagonalization is used to assert the nodal lines, the sign pattern, the upper limit and the small-k form of the splitting. For the chosen parameters the largest splitting is 0.295 eV. Moments are counted as μB(n↑ − n↓), which is opposite in sign to the electron's magnetic moment. The net moment vanishes to rounding error in both the insulator and the metal, while the sublattice moments are ±0.771 and ±0.309 μB. A sublattice potential of 0.05 eV gives the metal a net moment of −0.083 μB per cell and leaves the insulator compensated.

## Numerical verification

```python
"""
Minimal altermagnet on a square lattice with two sublattices A and B.

Result under test, for spin s = +1 (up) or -1 (down):
    E(s, +/-) = e0 +/- R_s,   R_s = sqrt(tx^2 + (tz - s*Delta)^2)
    e0 = -2 t1 (cos kx + cos ky) - 4 t2 cos kx cos ky
    tx = -4 t cos(kx/2) cos(ky/2),   tz = 4 d sin kx sin ky
The spins are degenerate only where sin kx sin ky = 0, and the net spin
moment is zero for every equilibrium occupation.
t: A-B hopping; t1: hopping along x, y inside a sublattice; t2 +/- d: diagonal
hoppings, with the sign of d opposite on A and B; Delta: staggered exchange;
V: optional potential +V on A, -V on B that breaks the symmetry.
Energies in eV, lattice constant 1, moments in Bohr magnetons (g = 2),
counted as n_up - n_down (the electron's magnetic moment has the opposite sign).
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize
from scipy.special import expit

t, t1, t2, d, Delta = 0.25, 0.05, 0.02, 0.05, 0.50
kT = 0.01
mu_gap, mu_metal, V_test = 0.10, -0.60, 0.05


def coefficients(kx, ky):
    e0 = -2*t1*(np.cos(kx) + np.cos(ky)) - 4*t2*np.cos(kx)*np.cos(ky)
    tx = -4*t*np.cos(kx/2)*np.cos(ky/2)
    tz = 4*d*np.sin(kx)*np.sin(ky)
    return e0, tx, tz


def radius(kx, ky, s):
    _, tx, tz = coefficients(kx, ky)
    return np.sqrt(tx**2 + (tz - s*Delta)**2)


def splitting_formula(kx, ky):
    tz = coefficients(kx, ky)[2]
    return 4*Delta*tz/(radius(kx, ky, 1) + radius(kx, ky, -1))


def bloch_matrix(kx, ky, s, V=0.0):
    e0, tx, tz = coefficients(kx, ky)
    h = np.empty(np.shape(e0) + (2, 2))
    h[..., 0, 0] = e0 + tz - s*Delta + V
    h[..., 1, 1] = e0 - tz + s*Delta - V
    h[..., 0, 1] = h[..., 1, 0] = tx
    return h


def splitting_numeric(kx, ky):
    up = np.linalg.eigvalsh(bloch_matrix(kx, ky, 1))
    down = np.linalg.eigvalsh(bloch_matrix(kx, ky, -1))
    return up - down


# ---- Finite periodic lattice built directly from the hopping list ----
L = 12


def site(x, y, sub):
    return 2*((x % L)*L + (y % L)) + sub


def lattice_matrix(s, dd):
    h = np.zeros((2*L*L, 2*L*L))
    for x in range(L):
        for y in range(L):
            for sub, sign in ((0, 1), (1, -1)):
                i = site(x, y, sub)
                h[i, i] += -s*sign*Delta
                for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
                    h[site(x+dx, y+dy, sub), i] -= t1
                for dx, dy in ((1, 1), (-1, -1)):
                    h[site(x+dx, y+dy, sub), i] -= t2 + sign*dd
                for dx, dy in ((1, -1), (-1, 1)):
                    h[site(x+dx, y+dy, sub), i] -= t2 - sign*dd
            a = site(x, y, 0)
            for dx, dy in ((0, 0), (-1, 0), (0, -1), (-1, -1)):
                b = site(x+dx, y+dy, 1)
                h[a, b] -= t
                h[b, a] -= t
    return h


H = {s: lattice_matrix(s, d) for s in (1, -1)}
cells = [(x, y) for x in range(L) for y in range(L)]
k_allowed = 2*np.pi*np.arange(L)/L
KX, KY = np.meshgrid(k_allowed, k_allowed, indexing="ij")

# Projection of the lattice Hamiltonian on Bloch waves, and full spectrum
for s in (1, -1):
    for kx in k_allowed:
        for ky in k_allowed:
            waves = np.zeros((2*L*L, 2), complex)
            for x, y in cells:
                for sub in (0, 1):
                    phase = kx*(x + sub/2) + ky*(y + sub/2)
                    waves[site(x, y, sub), sub] = np.exp(1j*phase)/L
            projected = waves.conj().T @ H[s] @ waves
            assert np.allclose(projected, bloch_matrix(kx, ky, s), atol=1e-12)
    e0 = coefficients(KX, KY)[0]
    R = radius(KX, KY, s)
    derived = np.sort(np.concatenate([(e0 - R).ravel(), (e0 + R).ravel()]))
    assert np.allclose(np.linalg.eigvalsh(H[s]), derived, atol=1e-11)

# Glide mirror and half-cell translation as permutations of the sites
glide = np.zeros((2*L*L, 2*L*L))
shift = np.zeros_like(glide)
for x, y in cells:
    glide[site(-x, y, 1), site(x, y, 0)] = 1
    glide[site(-x, y+1, 0), site(x, y, 1)] = 1
    shift[site(x, y, 1), site(x, y, 0)] = 1
    shift[site(x+1, y+1, 0), site(x, y, 1)] = 1
assert np.allclose(glide @ H[1] @ glide.T, H[-1], atol=1e-13)
assert np.abs(shift @ H[1] @ shift.T - H[-1]).max() > d
H0 = {s: lattice_matrix(s, 0.0) for s in (1, -1)}
assert np.allclose(shift @ H0[1] @ shift.T, H0[-1], atol=1e-13)

# Thermal occupations of the finite lattice at several chemical potentials
eig = {s: np.linalg.eigh(H[s]) for s in (1, -1)}
worst_lattice_moment = 0.0
for mu in (-0.9, mu_metal, mu_gap, 0.7):
    dens = {}
    for s in (1, -1):
        E, U = eig[s]
        n_site = (U**2) @ expit(-(E - mu)/kT)
        dens[s] = np.array([n_site[0::2].mean(), n_site[1::2].mean()])
    M = dens[1].sum() - dens[-1].sum()
    worst_lattice_moment = max(worst_lattice_moment, abs(M))
    assert abs(M) < 1e-10
    assert np.allclose(dens[1], dens[-1][::-1], atol=1e-10)
    assert abs(dens[1][0] - dens[-1][0]) > 1e-3

# ---- Nodal lines, sign pattern, bound and small-k law ----
line = np.linspace(-np.pi, np.pi, 101)
for fixed in (0.0, np.pi):
    const = np.full_like(line, fixed)
    assert np.abs(splitting_numeric(const, line)).max() < 1e-12
    assert np.abs(splitting_numeric(line, const)).max() < 1e-12


def mesh(N):
    k = -np.pi + (np.arange(N) + 0.5)*2*np.pi/N
    return np.meshgrid(k, k, indexing="ij")


N = 400
QX, QY = mesh(N)
S = splitting_numeric(QX, QY)
pattern = np.sign(np.sin(QX)*np.sin(QY))
assert np.all(np.sign(S[..., 0]) == pattern)
assert np.all(np.sign(S[..., 1]) == -pattern)
assert np.allclose(S[..., 0], splitting_formula(QX, QY), atol=1e-12)
assert np.allclose(S[..., 1], -S[..., 0], atol=1e-12)
tz_mesh = coefficients(QX, QY)[2]
bound = 2*np.minimum(np.abs(tz_mesh), Delta)
assert np.all(np.abs(S[..., 0]) <= bound + 1e-12)

slope = 8*d*Delta/np.sqrt(16*t**2 + Delta**2)
small = splitting_numeric(0.01, 0.02)[0]/(0.01*0.02)
assert abs(small/slope - 1) < 1e-3   # relative corrections are of order k^2

start = np.unravel_index(np.argmax(S[..., 0]*(QX > 0)), S.shape[:2])
best = minimize(lambda k: -splitting_formula(k[0], k[1]),
                [QX[start], QY[start]], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-14})
S_max = splitting_numeric(best.x[0], best.x[1])[0]
assert -1e-10 < S_max - S[..., 0].max() < 1e-3


# ---- Occupations integrated over the Brillouin zone ----
def occupations(mu, V=0.0, N=N):
    kx, ky = mesh(N)
    dens, per_k = {}, {}
    for s in (1, -1):
        E, U = np.linalg.eigh(bloch_matrix(kx, ky, s, V))
        f = expit(-(E - mu)/kT)
        dens[s] = np.einsum("xyib,xyb->i", U**2, f)/N**2
        per_k[s] = f.sum(axis=-1)
    diff = (per_k[1] - per_k[-1])/N**2
    quadrants = [diff[(kx*a > 0) & (ky*b > 0)].sum()
                 for a, b in ((1, 1), (-1, 1), (-1, -1), (1, -1))]
    n = dens[1].sum() + dens[-1].sum()
    M = dens[1].sum() - dens[-1].sum()
    return n, M, dens[1] - dens[-1], np.array(quadrants)


n_ins, M_ins, m_ins, _ = occupations(mu_gap)
n_met, M_met, m_met, quad = occupations(mu_metal)
n_V, M_V, _, _ = occupations(mu_metal, V_test)
n_iV, M_iV, _, _ = occupations(mu_gap, V_test)
coarse = occupations(mu_metal, 0.0, 300)
coarse_V = occupations(mu_metal, V_test, 300)
assert abs(M_ins) < 1e-10 and abs(M_met) < 1e-10
assert abs(m_ins.sum()) < 1e-10 and abs(m_met.sum()) < 1e-10
assert abs(n_ins - 2) < 1e-9
m_A_formula = np.mean((Delta - tz_mesh)/radius(QX, QY, 1))
assert abs(m_A_formula - m_ins[0]) < 1e-9
assert np.all(np.sign(quad) == [-1, 1, -1, 1]) and abs(quad[0]) > 1e-3
assert np.abs(quad - coarse[3]).max() < 1e-4   # mesh error of quadrant sums
assert abs(M_V) > 1e-3 and abs(M_V - coarse_V[1]) < 1e-4
assert abs(M_iV) < 1e-9 and abs(n_iV - 2) < 1e-9

bands = np.stack([np.linalg.eigvalsh(bloch_matrix(QX, QY, s)) for s in (1, -1)])
top, bottom = bands[..., 0].max(), bands[..., 1].min()
assert top < mu_gap < bottom
assert bands[..., 0].min() < mu_metal < top

# ---- Worked point k = (pi/2, pi/2) ----
q = np.pi/2
e0, tx, tz = coefficients(q, q)
print(f"t, t1, t2 = {t}, {t1}, {t2} eV")
print(f"d, Delta = {d}, {Delta} eV")
print(f"kT = {kT} eV, T = {kT*constants.e/constants.k:.1f} K")
print("Point k = (pi/2, pi/2):")
print(f"e0, tx, tz = {e0+0.0:.4f}, {tx:.4f}, {tz:.4f} eV")
for s, name in ((1, "up"), (-1, "down")):
    E, U = np.linalg.eigh(bloch_matrix(q, q, s))
    R = radius(q, q, s)
    w_A = 0.5*(1 - (tz - s*Delta)/R)
    assert abs(w_A - U[0, 0]**2) < 1e-12
    print(f"R {name} = {R:.4f} eV")
    print(f"E lower, upper {name} = {E[0]:.4f}, {E[1]:.4f} eV")
    print(f"lower-band weight on A, {name} = {w_A:.4f}")
S_q = splitting_numeric(q, q)
S_mirror = splitting_numeric(-q, q)
print(f"splitting up-down, lower band = {S_q[0]:.4f} eV = {1e3*S_q[0]:.1f} meV")
print(f"splitting up-down, upper band = {S_q[1]:.4f} eV")
print(f"upper limit 2 min(|tz|, Delta) = {2*min(abs(tz), Delta):.4f} eV")
print(f"lower-band splitting at (-pi/2, pi/2) = {S_mirror[0]:.4f} eV")
print("Whole zone:")
print(f"small-k coefficient of kx ky, formula = {slope:.5f} eV")
print(f"same from diagonalization at (0.01, 0.02) = {small:.5f} eV")
print(f"largest lower-band splitting = {S_max:.4f} eV")
print(f"at kx/pi, ky/pi = {best.x[0]/np.pi:.4f}, {best.x[1]/np.pi:.4f}")
print(f"top of lower bands = {top:.3f} eV")
print(f"bottom of upper bands = {bottom:.3f} eV")
print(f"gap = {bottom-top:.3f} eV")
print(f"Insulator, mu = {mu_gap} eV: electrons per cell = {n_ins:.4f}")
print(f"m_A, m_B = {m_ins[0]:.4f}, {m_ins[1]:.4f} mu_B")
print(f"net moment = {M_ins:.1e} mu_B per cell (rounding level)")
print(f"Metal, mu = {mu_metal} eV: electrons per cell = {n_met:.4f}")
print(f"m_A, m_B = {m_met[0]:.4f}, {m_met[1]:.4f} mu_B")
print(f"net moment = {M_met:.1e} mu_B per cell (rounding level)")
print("moment by quadrant (++, -+, --, +-) = "
      + ", ".join(f"{v:.4f}" for v in quad) + " mu_B")
print(f"Finite lattice {L} x {L} cells, four chemical potentials:")
print(f"largest |net moment| = {worst_lattice_moment:.1e} mu_B per cell")
print(f"With sublattice potential V = {V_test} eV:")
print(f"metal: electrons per cell = {n_V:.4f}")
print(f"metal: net moment = {M_V:.4f} mu_B per cell")
print(f"insulator: net moment = {M_iV:.1e} mu_B per cell")
print("OK")
```

It prints:

```
t, t1, t2 = 0.25, 0.05, 0.02 eV
d, Delta = 0.05, 0.5 eV
kT = 0.01 eV, T = 116.0 K
Point k = (pi/2, pi/2):
e0, tx, tz = -0.0000, -0.5000, 0.2000 eV
R up = 0.5831 eV
E lower, upper up = -0.5831, 0.5831 eV
lower-band weight on A, up = 0.7572
R down = 0.8602 eV
E lower, upper down = -0.8602, 0.8602 eV
lower-band weight on A, down = 0.0931
splitting up-down, lower band = 0.2771 eV = 277.1 meV
splitting up-down, upper band = -0.2771 eV
upper limit 2 min(|tz|, Delta) = 0.4000 eV
lower-band splitting at (-pi/2, pi/2) = -0.2771 eV
Whole zone:
small-k coefficient of kx ky, formula = 0.17889 eV
same from diagonalization at (0.01, 0.02) = 0.17888 eV
largest lower-band splitting = 0.2950 eV
at kx/pi, ky/pi = 0.5772, 0.5772
top of lower bands = -0.325 eV
bottom of upper bands = 0.510 eV
gap = 0.835 eV
Insulator, mu = 0.1 eV: electrons per cell = 2.0000
m_A, m_B = 0.7713, -0.7713 mu_B
net moment = -4.4e-16 mu_B per cell (rounding level)
Metal, mu = -0.6 eV: electrons per cell = 0.9836
m_A, m_B = 0.3093, -0.3093 mu_B
net moment = 5.6e-17 mu_B per cell (rounding level)
moment by quadrant (++, -+, --, +-) = -0.0480, 0.0480, -0.0480, 0.0480 mu_B
Finite lattice 12 x 12 cells, four chemical potentials:
largest |net moment| = 4.4e-16 mu_B per cell
With sublattice potential V = 0.05 eV:
metal: electrons per cell = 0.9920
metal: net moment = -0.0831 mu_B per cell
insulator: net moment = -3.8e-15 mu_B per cell
OK
```
